# Capacitance of a Uniaxial Film with a Tilted Optic Axis

## A film tilted by 45 degrees

Let a uniaxial dielectric film lie between two wide parallel metal plates, with its optic axis at $45^\circ$ to the plate normal $z$. Its relative permittivity is $\varepsilon_\parallel$ along the axis and $\varepsilon_\perp$ across it. Suppose that the electric field is normal to the plates, with component $E$. Its components along and across the axis are both $E/\sqrt2$, so the displacement has components $\varepsilon_0\varepsilon_\parallel E/\sqrt2$ and $\varepsilon_0\varepsilon_\perp E/\sqrt2$ in these directions. Each projects back onto $z$ with another factor $1/\sqrt2$:

$$D_z=\varepsilon_0\,\frac{\varepsilon_\parallel+\varepsilon_\perp}{2}\,E. \tag{1}$$

Suppose instead that the displacement is normal to the plates, with component $D$. The same two projections, now with division by the permittivities, give

$$E_z=\frac{D}{2\varepsilon_0}\left(\frac1{\varepsilon_\parallel}+\frac1{\varepsilon_\perp}\right),\qquad \frac{D}{\varepsilon_0E_z}=\frac{2\varepsilon_\parallel\varepsilon_\perp}{\varepsilon_\parallel+\varepsilon_\perp}. \tag{2}$$

The first supposition leads to the arithmetic mean of the two permittivities, the second to the harmonic mean. The capacitance depends on which vector is normal to the plates. In a tilted anisotropic film the two are in general not parallel, and the boundary conditions must decide.

## The permittivity tensor

Let the film fill $0<z<d$, and let the optic axis lie in the $xz$ plane along the unit vector $\mathbf n=(\sin\theta,0,\cos\theta)$. The film is linear, free of mobile or trapped charge, and described by a local static tensor:

$$\mathbf D=\varepsilon_0\,\boldsymbol\varepsilon\,\mathbf E,\qquad \boldsymbol\varepsilon=\varepsilon_\perp\mathbf 1+(\varepsilon_\parallel-\varepsilon_\perp)\,\mathbf n\mathbf n^{T}, \tag{3}$$

with both principal values positive. A vector along $\mathbf n$ is multiplied by $\varepsilon_\parallel$ and one across it by $\varepsilon_\perp$, as required. With $1-\sin^2\theta=\cos^2\theta$, the components are

$$\begin{aligned}
\varepsilon_{xx}&=\varepsilon_\perp\cos^2\theta+\varepsilon_\parallel\sin^2\theta,\\
\varepsilon_{xz}&=(\varepsilon_\parallel-\varepsilon_\perp)\sin\theta\cos\theta,\\
\varepsilon_{zz}&=\varepsilon_\perp\sin^2\theta+\varepsilon_\parallel\cos^2\theta,
\end{aligned} \tag{4}$$

while $\varepsilon_{yy}=\varepsilon_\perp$ and $\varepsilon_{xy}=\varepsilon_{yz}=0$. Turning the axis about $z$ leaves $n_z=\cos\theta$, and therefore $\varepsilon_{zz}$, unchanged.

## Which field component vanishes

Hold the lower plate at potential $0$ and the upper one at $V$. Far from the plate edges, a laterally uniform film has fields that depend on $z$ alone. The static law $\nabla\times\mathbf E=0$ then gives

$$\frac{dE_x}{dz}=\frac{\partial E_z}{\partial x}=0,\qquad \frac{dE_y}{dz}=\frac{\partial E_z}{\partial y}=0. \tag{5}$$

The tangential field is thus the same at every height. It is zero at an equipotential plate, so it is zero throughout the film.

With no free charge in the film, $\nabla\cdot\mathbf D=0$ reduces to $dD_z/dz=0$. Since $E_x=E_y=0$, equation (3) gives $D_z=\varepsilon_0\varepsilon_{zz}E_z$, and $E_z$ is uniform too. From $\mathbf E=-\nabla\phi$ its value is $E_z=-V/d$. The normal pointing from the upper metal into the film is $-\hat{\mathbf z}$, so the charge per area on the upper plate is

$$\sigma=-D_z=\varepsilon_0\varepsilon_{zz}\frac Vd. \tag{6}$$

For plate area $A$, division by $V$ gives

$$\boxed{\frac CA=\frac{\varepsilon_0\varepsilon_{zz}}d=\frac{\varepsilon_0}{d}\left(\varepsilon_\perp\sin^2\theta+\varepsilon_\parallel\cos^2\theta\right)} \tag{7}$$

apart from edge terms, which are small when the plates are much wider than $d$.

## The lateral displacement

The lateral displacement does not vanish:

$$D_x=\varepsilon_0\varepsilon_{xz}E_z=-\varepsilon_0\varepsilon_{xz}\frac Vd. \tag{8}$$

The normal field polarizes the tilted crystal partly sideways. Because $D_x$ is uniform, it has no divergence, and because it is tangential to the plates, it puts no charge on them. It also adds nothing to the energy density $\frac12\mathbf D\cdot\mathbf E$, since it multiplies $E_x=0$:

$$\frac12\mathbf D\cdot\mathbf E\;d=\frac12\varepsilon_0\varepsilon_{zz}\frac{V^2}{d}=\frac12\frac CA V^2. \tag{9}$$

Let the film end at a side wall $x=0$ against an insulator of much lower permittivity. Only a minor part of the lateral flux crosses such a wall (for the film of the example below, roughly 7 % into air and 15 % into an insulator of permittivity 3.9), and it is idealized here and below as an insulating wall with $D_x=0$. The lateral flux must then be diverted to the plates. Integrating $\nabla\cdot\mathbf D=0$ from the wall to an interior position $X$ gives

$$\int_0^X\left[D_z(x,d)-D_z(x,0)\right]dx+D_x(X)\,d=0. \tag{10}$$

The upper plate carries $-D_z(x,d)$ and the lower one $D_z(x,0)$. Their summed charge in this strip, per length along $y$, is therefore $D_xd$. At the opposite wall it is $-D_xd$. This redistribution belongs to the edges and does not grow with plate width.

## Where the reciprocal belongs

Now impose $D_x=D_y=0$ instead. The inverse of (3) gives $E_z=(\boldsymbol\varepsilon^{-1})_{zz}D_z/\varepsilon_0$, so the effective permittivity is $K=1/(\boldsymbol\varepsilon^{-1})_{zz}$. The inverse tensor has the same axes and reciprocal principal values, hence

$$\frac1K=\frac{\sin^2\theta}{\varepsilon_\perp}+\frac{\cos^2\theta}{\varepsilon_\parallel},\qquad K=\frac{\varepsilon_\perp\varepsilon_\parallel}{\varepsilon_\perp\cos^2\theta+\varepsilon_\parallel\sin^2\theta}. \tag{11}$$

The field that accompanies this state follows from $D_x=\varepsilon_0(\varepsilon_{xx}E_x+\varepsilon_{xz}E_z)=0$:

$$E_x=-\frac{\varepsilon_{xz}}{\varepsilon_{xx}}E_z. \tag{12}$$

Substitution into $D_z=\varepsilon_0(\varepsilon_{xz}E_x+\varepsilon_{zz}E_z)$ gives

$$K=\varepsilon_{zz}-\frac{\varepsilon_{xz}^2}{\varepsilon_{xx}}\le\varepsilon_{zz}. \tag{13}$$

A uniform lateral field such as (12) would create a potential difference along each plate, which a metal in equilibrium does not allow. That is why $K$ fails for the wide film.

To compare the two values, multiply $\varepsilon_{zz}$ by $1/K$ from (11). Write $s=\sin\theta$ and $c=\cos\theta$:

$$\frac{\varepsilon_{zz}}K=s^4+c^4+s^2c^2\left(\frac{\varepsilon_\perp}{\varepsilon_\parallel}+\frac{\varepsilon_\parallel}{\varepsilon_\perp}\right)
=1+\frac{(\varepsilon_\perp-\varepsilon_\parallel)^2}{\varepsilon_\perp\varepsilon_\parallel}s^2c^2, \tag{14}$$

where $s^4+c^4=1-2s^2c^2$ was used. The values agree for $\theta=0$, for $\theta=90^\circ$, or for an isotropic film. Since $s^2c^2=\tfrac14\sin^22\theta$, the ratio is largest at $45^\circ$, where it equals $(\varepsilon_\perp+\varepsilon_\parallel)^2/(4\varepsilon_\perp\varepsilon_\parallel)$, the ratio of the means in (1) and (2).

## A tilt that varies with height

Suppose that $\theta$ depends on $z$ but not on $x$ or $y$. Equation (5) still removes the lateral field, and $D_z$ is still constant. Now $E_z(z)=D_z/[\varepsilon_0\varepsilon_{zz}(z)]$, and integration across the film gives

$$V=-\int_0^dE_z\,dz=\frac{\sigma}{\varepsilon_0}\int_0^d\frac{dz}{\varepsilon_{zz}(z)},\qquad
\frac CA=\varepsilon_0\left[\int_0^d\frac{dz}{\varepsilon_{zz}(z)}\right]^{-1}. \tag{15}$$

Thin layers act in series, each with its own $\varepsilon_{zz}$. A reciprocal does appear here, but it is taken of the normal component of $\boldsymbol\varepsilon$, after the lateral field has been set to zero.

## Pillars between the two limits

Let the film now be a pillar of width $w$ in $x$ and great length in $y$, with $D_x=0$ at its insulating side walls. Define $\varepsilon_{\rm eff}=Cd/(\varepsilon_0A)$. Two energy arguments enclose it.

First take a trial potential $\phi_t=\phi+\eta$, where $\phi$ is the true potential and $\eta$ vanishes on the plates. The cross term in the energy is $\varepsilon_0\int\nabla\eta\cdot\boldsymbol\varepsilon\nabla\phi\,dv$. After integration by parts it vanishes, because the true displacement has no divergence and no normal component at the walls. The term quadratic in $\eta$ is not negative, so

$$\frac12CV^2\le\frac{\varepsilon_0}2\int\nabla\phi_t\cdot\boldsymbol\varepsilon\nabla\phi_t\,dv. \tag{16}$$

The choice $\phi_t=Vz/d$ gives $\varepsilon_{\rm eff}\le\varepsilon_{zz}$.

Next take a trial displacement $\mathbf D_t$ without divergence and with no normal component at the walls. Let $Q_t$ be its charge on the upper plate and $U_t=\frac1{2\varepsilon_0}\int\mathbf D_t\cdot\boldsymbol\varepsilon^{-1}\mathbf D_t\,dv$ its energy. Integration by parts with the true field gives $\int\mathbf D_t\cdot\mathbf E\,dv=VQ_t$. The energy of the difference between trial and true displacement is not negative, so $U_t-VQ_t+\frac12CV^2\ge0$, or

$$\frac12CV^2\ge VQ_t-U_t. \tag{17}$$

For $\mathbf D_t=-D_0\hat{\mathbf z}$ the right side is $VD_0A-D_0^2Ad/(2\varepsilon_0K)$. Its maximum lies at $D_0=\varepsilon_0KV/d$ and equals $\varepsilon_0KAV^2/(2d)$. Therefore

$$K\le\varepsilon_{\rm eff}\le\varepsilon_{zz}. \tag{18}$$

Better trial fields show which end is approached. For $w\gg d$, let $f(x)$ rise linearly from 0 to 1 within a distance $d$ of one wall, stay at 1, and fall to 0 in the same way at the other. Take

$$D_x=-\frac{\varepsilon_0V}{d}\varepsilon_{xz}f,\qquad
D_z=-\frac{\varepsilon_0V}{d}\left[\varepsilon_{zz}-\varepsilon_{xz}f'\left(z-\frac d2\right)\right]. \tag{19}$$

The divergence cancels, and the $f'$ term adds nothing to $Q_t$ because $f$ is zero at both walls. Where $f=1$, this is the field of the wide film. The energy density differs from that film's in two strips of fixed width $d$, by an amount that does not depend on $w$. Equation (17) then gives $\varepsilon_{\rm eff}\ge\varepsilon_{zz}-O(d/w)$, so wide pillars approach $\varepsilon_{zz}$.

For $w\ll d$, use in (16)

$$\phi_t=\frac Vd\left[z-\frac{\varepsilon_{xz}}{\varepsilon_{xx}}\left(x-\frac w2\right)g(z)\right], \tag{20}$$

where $g$ is 0 at the plates and rises linearly to 1 within a height $w$ of each. Where $g=1$, this potential has the field ratio (12) and the energy density belonging to $K$. In the end zones the gradients stay bounded, so those zones change the energy by a relative amount of order $w/d$. Hence $\varepsilon_{\rm eff}\le K+O(w/d)$, and narrow pillars approach $K$.

The same problem describes a polycrystal. Let columnar grains of width $w$ alternate between tilts $+\theta$ and $-\theta$. Reflection in a grain boundary maps this array onto itself, so the potential is even about the boundary and $D_x$ is odd. Without free charge there, $D_x$ is also continuous, and so it is zero at the boundary. Each grain then behaves as an insulated pillar with the same $\varepsilon_{\rm eff}$. Metal plates of great width are therefore not sufficient for (7): in this array the grains must also be much wider than $d$.

## A zirconia-like capacitor film

Take $\varepsilon_\perp=45$, $\varepsilon_\parallel=20$, $\theta=50^\circ$, $d=6.0$ nm and $V=0.50$ V, rough round values in the regime of tetragonal zirconia in a memory capacitor. Equations (4) and (11) give

$$\varepsilon_{xx}=30.33,\quad \varepsilon_{xz}=-12.31,\quad \varepsilon_{zz}=34.67,\quad K=29.67. \tag{21}$$

The gap is $(12.31)^2/30.33=5.00$, in agreement with (13), and $\varepsilon_{zz}/K=1.168$. This is close to the largest ratio for these principal values, $65^2/(4\times45\times20)=1.174$. From (7),

$$\frac CA=\frac{(8.854\times10^{-12}\ \mathrm{F/m})(34.67)}{6.0\times10^{-9}\ \mathrm m}
=5.12\ \mathrm{\mu F/cm^2}=51.2\ \mathrm{fF/\mu m^2}. \tag{22}$$

Using $K$ would give $4.38\ \mathrm{\mu F/cm^2}$. For a 10 fF capacitor the required plate area is $10/51.16=0.195\ \mathrm{\mu m^2}$, whereas $K$ would call for $0.228\ \mathrm{\mu m^2}$.

The field is $0.50\ \mathrm V/6.0\ \mathrm{nm}=0.833$ MV/cm and the plate charge is $2.56\ \mathrm{\mu C/cm^2}$. The lateral displacement has magnitude $0.908\ \mathrm{\mu C/cm^2}$, about a third of the normal one, yet it adds nothing to the plate charge in the uniform region.

For a graded film with the same principal values, let $\theta$ rise linearly from $20^\circ$ to $70^\circ$ through the thickness. Numerical integration of (15) gives an effective permittivity of 31.43. Averaging $1/K$ over the film instead would give 27.69.

For pillars or mirror grains at $\theta=50^\circ$, a two-dimensional finite-element solution of $\nabla\cdot(\boldsymbol\varepsilon\nabla\phi)=0$ gives:

| Width (nm) | $\varepsilon_{\rm eff}$ |
|---|---|
| 0.6 | 29.9 |
| 6 | 32.2 |
| 18 | 33.8 |
| 60 | 34.4 |
| 180 | 34.6 |

The first width is smaller than a continuum description can bear and serves to show the mathematical limit. At $w=d$ the result lies about halfway between $K$ and $\varepsilon_{zz}$, and the capacitance is 7.1 % below that of the uniform film. For wide pillars the deficit falls as $1/w$. Scaled to a plate 10 µm wide with insulating walls, it is about 0.005 %; stray field outside the film is not included.

## Electrodes, leakage and real films

The plates were taken as perfect conductors. In a metal with electron density $n$ and Fermi energy $E_F=\hbar^2(3\pi^2n)^{2/3}/(2m_e)$, a small potential shift $\delta\phi$ changes the density by $(3n/2E_F)\,e\,\delta\phi$. Poisson's equation becomes

$$\frac{d^2\delta\phi}{dz^2}=\frac{\delta\phi}{\lambda^2},\qquad \lambda^2=\frac{2\varepsilon_0E_F}{3ne^2}. \tag{23}$$

The shift decays exponentially into the metal, so its surface value has magnitude $\lambda|d\delta\phi/dz|=\lambda\sigma/\varepsilon_0$. Two electrodes add twice this voltage:

$$\frac CA=\frac{\varepsilon_0}{d/\varepsilon_{zz}+2\lambda}. \tag{24}$$

The film's own term keeps $\varepsilon_{zz}$, because the added layers are laterally uniform. For a rough metallic density $n=3\times10^{22}\ \mathrm{cm^{-3}}$, $\lambda=0.066$ nm, while $d/\varepsilon_{zz}=0.173$ nm. Equation (24) then gives $2.9\ \mathrm{\mu F/cm^2}$, 43 % below (22). This estimate is crude: $\lambda$ is shorter than an atomic spacing, and the spill-out of electrons and the polarization of the ion cores are left out. A background permittivity $\varepsilon_b$ of the ion cores replaces $2\lambda$ in (24) by $2\lambda/\sqrt{\varepsilon_b}$; the loss is then 25 % for $\varepsilon_b=5$ and 13 % for $\varepsilon_b=25$, against the 14 % by which $K$ lies below $\varepsilon_{zz}$. The model therefore suggests only that electrode screening can be as large as or larger than the difference between $\varepsilon_{zz}$ and $K$; it does not predict the value for a real electrode.

Other effects are smaller for the assumed coefficients. A quadratic field coefficient of $3\times10^{-3}$ per $(\mathrm{MV/cm})^2$ changes the permittivity by $3\times10^{-3}\times0.833^2=0.21$ %. A temperature coefficient of $10^{-4}$ per K changes it by 0.58 % between 300 and 358 K. The field is 0.21 of an assumed breakdown field of 4 MV/cm.

For leakage, take a barrier $\Phi=1.5$ eV and a mass $m=0.3\,m_e$ for both the electron supply and the tunnelling. With energy $E$ measured from the emitter's Fermi level, the current density is

$$J=\frac{emk_BT}{2\pi^2\hbar^3}\int P(E)\,\ln\frac{1+e^{-E/k_BT}}{1+e^{-(E+eV)/k_BT}}\,dE, \tag{25}$$

$$P(E)=\exp\left[-\frac2\hbar\int_0^d\sqrt{2m\,\max(\Phi-eVz/d-E,\,0)}\;dz\right], \tag{26}$$

where $z$ is here measured from the emitter and $P$ is the WKB transmission. Numerical integration at 358 K gives $1.6\times10^{-9}\ \mathrm{A/cm^2}$. In 64 ms this removes a fraction $4\times10^{-5}$ of the plate charge found above for perfectly conducting plates, if the current stays at its initial value. This is an order-of-magnitude figure. The exact transmission through the same barrier gives $2\times10^{-9}$ to $6\times10^{-9}\ \mathrm{A/cm^2}$, depending on the depth of the electrode band, and lowering the barrier to 1.3 eV or the mass to $0.25\,m_e$ raises the current about twentyfold. Traps and image-force lowering of the barrier are omitted, and both can raise the leakage; image-force lowering with an optical permittivity of 5 raises it about tenfold.

A film a few nanometres thick with about half a volt across it is typical of memory capacitors based on zirconia; the principal permittivities used here are rough. Real films are often polycrystalline, with grains that need not be much wider than the film is thick. This breaks lateral uniformity, and in the mirror-grain model with $w=d$, a tilt of $50^\circ$ and perfectly conducting plates it costs 7.1 % of the capacitance. Electrode screening alters this loss in two ways: it adds a voltage in series, and it lets the potential at the film surface vary from place to place. The loss with screening therefore cannot be found from a series term alone: with $\lambda=0.066$ nm, inserting 32.2 for $\varepsilon_{zz}$ in (24) gives a loss of 4.2 %, while a two-dimensional solution with screened electrodes gives 6.5 %. Other textures need their own calculation. Practical stacks may also contain an alumina layer, which adds a series term to (24), and they use tall, curved electrodes to fit the required area into a small footprint. For those, (7) gives only the film's own contribution, in a local, nearly flat part, provided that the radius of curvature and the grain width are both much larger than $d$.
